# Surface photovoltage and the approach of core lines to flat band

## The form fixed by scaling

Consider an n-type semiconductor whose bands bend upwards towards an electrically floating surface, while its back contact is earthed. X-rays drive a charge-separation current density $J_{ph}$, and electrons returning over the surface barrier oppose it. Let $R(u)$ be the factor by which the flux of electrons from bulk to surface grows when the barrier is lowered by an energy $u$. In the Boltzmann tail this factor does not depend on the initial barrier height, so two successive reductions multiply:

$$R(u_1+u_2)=R(u_1)R(u_2),\qquad R(0)=1.$$

The continuous solution is an exponential. If $k_BT$ is the only energy scale of the tail, $R(u)=\exp(\alpha u/k_BT)$, with $\alpha$ a pure number.

Let $J_0$ be the equal and opposite flux in each direction in the dark, and let the photovoltage $V>0$ lower the barrier by $qV$, where $q>0$ is the elementary charge. If the reverse flux stays at $J_0$, zero net current requires $J_{ph}=J_0[R(qV)-1]$, hence

$$qV=\frac{k_BT}{\alpha}\ln\left(1+\frac{J_{ph}}{J_0}\right).$$

Scaling thus gives the logarithm. It leaves $\alpha$, $J_0$ and the remaining band bending to be found.

## Energies, signs and assumptions

The energy reference is the Fermi level of the earthed bulk, $E_F$. Define $\xi=E_C-E_F$, where $E_C$ is the conduction-band edge in the bulk. The barrier $\phi_B$ is the energy of the conduction-band edge at the surface above the surface Fermi level. It is held fixed under illumination, as is appropriate for a thin isolated metal overlayer. A dense set of pinning states also fixes it, but an arriving electron is then captured only with a probability $p<1$, which multiplies both thermal currents derived below and lowers the remaining bending by $k_BT\ln(1/p)$; for $p=0.03$ this is 24 meV at 80 K and 90 meV at 300 K. In the dark the two Fermi levels coincide, and the upward band bending is

$$W_0=\phi_B-\xi.$$

The field in the depletion layer drives photogenerated holes to the surface and electrons to the bulk. The surface becomes more positive, which lowers electron energies there. The surface Fermi level falls to $E_F-qV$, and the remaining bending is

$$W=W_0-qV,\qquad W+\xi=\phi_B-qV. \tag{1}$$

The bulk is taken to be non-degenerate, with a parabolic, isotropic band of mass $m$. Electrons with enough energy cross the barrier with unit probability. Tunnelling, lateral leakage and recombination in the depletion layer are neglected at first.

## First derivation: counting states over the barrier

Measure the kinetic energy $E$ from the bulk band edge. The occupation is $\exp[-(E+\xi)/k_BT]$, and an electron moving towards the surface ($v_x>0$) reaches it if its longitudinal energy $E_x$ exceeds $W$. Including two spin states, the current density of these electrons is

$$J_{\rightarrow}=q\int_{v_x>0,\,E_x>W}\frac{2\,d^3k}{(2\pi)^3}\,v_x\,e^{-(E+\xi)/k_BT}.$$

The transverse integral is Gaussian:

$$\int d^2k_t\,e^{-\hbar^2k_t^2/2mk_BT}=\frac{2\pi mk_BT}{\hbar^2}.$$

Since $v_x=\hbar^{-1}dE_x/dk_x$, the longitudinal integral is

$$\int v_x\,dk_x\,e^{-E_x/k_BT}=\frac1\hbar\int_W^\infty dE_x\,e^{-E_x/k_BT}=\frac{k_BT}{\hbar}e^{-W/k_BT}.$$

Multiplying these factors by $2q/(2\pi)^3$ and $e^{-\xi/k_BT}$ gives

$$J_{\rightarrow}=\frac{qm(k_BT)^2}{2\pi^2\hbar^3}e^{-(W+\xi)/k_BT}=A^*T^2e^{-(W+\xi)/k_BT},$$

where $\hbar=h/2\pi$ converts the prefactor to

$$A^*=\frac{4\pi qmk_B^2}{h^3}.$$

By equation (1), $J_{\rightarrow}=A^*T^2e^{-(\phi_B-qV)/k_BT}$.

Electrons travelling the other way fill the corresponding states with reversed velocity. Their occupation is set by the surface Fermi level, from which the barrier top is still $\phi_B$ away. The same integral therefore gives

$$J_{\leftarrow}=A^*T^2e^{-\phi_B/k_BT}\equiv J_0.$$

The surface charges according to

$$C(V)\frac{dV}{dt}=J_{ph}-J_0\left(e^{qV/k_BT}-1\right),\tag{2}$$

where $C$ is the depletion capacitance per area. For constant $J_{ph}$ the right side falls as $V$ rises, so its zero is a stable steady state. Setting it to zero and taking the logarithm gives

$$\boxed{qV=k_BT\ln\left(1+\frac{J_{ph}}{J_0}\right),\qquad J_0=A^*T^2e^{-\phi_B/k_BT}.}\tag{3}$$

The pure number is $\alpha=1$.

For $J_{ph}\ll J_0$, expansion of the logarithm gives $qV\simeq k_BTJ_{ph}/J_0$, and the bands stay near their dark position. At $J_{ph}=J_0$ the photovoltage is $(k_BT/q)\ln2$. For $J_{ph}\gg J_0$,

$$qV\simeq\phi_B-k_BT\ln\frac{A^*T^2}{J_{ph}}.$$

Cooling suppresses $J_0$ exponentially, so a small photocurrent can then sustain a large voltage.

## Second derivation: an effusing electron gas

The remaining bending can be found without first calculating the voltage. If the electron quasi-Fermi level is flat from the bulk to the surface, the Boltzmann factor gives the density that a complete Maxwellian gas would have at the barrier top:

$$n_s=n e^{-W/k_BT},$$

where $n$ is the bulk electron density. The flux towards the surface comes from the half of the velocity distribution with $v_x>0$:

$$n_s\sqrt{\frac{m}{2\pi k_BT}}\int_0^\infty v_xe^{-mv_x^2/2k_BT}dv_x
=n_s\sqrt{\frac{k_BT}{2\pi m}}=\frac{n_s\bar v}{4},$$

where $\bar v=\sqrt{8k_BT/\pi m}$ is the mean speed. Define the current density that would flow without a barrier,

$$J_{TE}=\frac{qn\bar v}{4}.$$

The flux from bulk to surface is then $J_{TE}e^{-W/k_BT}$. In the dark it is balanced by an equal reverse flux, $J_{TE}e^{-W_0/k_BT}$. Because $\phi_B$ is fixed, light leaves this reverse flux unchanged. In the steady state,

$$J_{TE}e^{-W/k_BT}=J_{ph}+J_{TE}e^{-W_0/k_BT}.$$

Dividing by $J_{TE}$ and taking the logarithm,

$$W=-k_BT\ln\left(e^{-W_0/k_BT}+\frac{J_{ph}}{J_{TE}}\right).\tag{4}$$

To recover equation (3), subtract this from $W_0$ and absorb $W_0$ into the logarithm:

$$qV=W_0-W=k_BT\ln\left(1+\frac{J_{ph}}{J_{TE}e^{-W_0/k_BT}}\right).$$

It remains to identify the denominator. With $n=N_Ce^{-\xi/k_BT}$ and $N_C=2(2\pi mk_BT/h^2)^{3/2}$,

$$\frac{qN_C\bar v}{4}
=2q\frac{(2\pi mk_BT)^{3/2}}{h^3}\sqrt{\frac{k_BT}{2\pi m}}
=\frac{4\pi qm(k_BT)^2}{h^3}=A^*T^2.$$

Hence $J_{TE}e^{-W_0/k_BT}=A^*T^2e^{-(\xi+W_0)/k_BT}=J_0$, and the two derivations agree.

## Why cooling moves the bands towards flat

When $J_0\ll J_{ph}\ll J_{TE}$, equation (4) becomes

$$W\simeq k_BT\ln\frac{J_{TE}}{J_{ph}}.\tag{5}$$

The original barrier has disappeared. The bands flatten until just enough bulk electrons can climb the remaining slope to cancel the photocurrent. Colder electrons can climb less, so the steady slope is smaller. At fixed $n$ and $J_{ph}$, $J_{TE}\propto T^{1/2}$, and

$$\frac{dW}{dT}=k_B\left[\ln\frac{J_{TE}}{J_{ph}}+\frac12\right]>0.$$

Equation (5) must not be used to predict inverted bending. If $J_{ph}$ is kept constant and exceeds $J_{TE}-J_0$, equation (4) formally gives $W<0$. But a photocurrent collected by the depletion field must vanish at flat band. Replace it by a continuous function $J_{ph}(W)$ with $J_{ph}(0)=0$, and define

$$g(W)=J_{TE}\left(e^{-W/k_BT}-e^{-W_0/k_BT}\right)-J_{ph}(W).$$

Then $g(0)>0$ and $g(W_0)=-J_{ph}(W_0)<0$. A steady state therefore lies between flat band and the dark bending. It is unique if $J_{ph}$ increases with $W$, because $g$ then decreases throughout the interval. This argument concerns field-driven collection; carrier separation by diffusion alone would need a separate treatment.

## From band bending to the core line

Core binding energy is measured downwards from the earthed Fermi level. Upward bending raises the core level at the surface and reduces its binding energy. Let $U(z)$ be the upward bending at depth $z$, and $\lambda$ the photoelectron escape depth. For $\lambda$ much smaller than the depletion width, $U(z)\simeq W-qFz$, where $F$ is the magnitude of the surface field. The mean line position is

$$E_B=E_{B,\text{flat}}-\int_0^\infty\frac{dz}{\lambda}e^{-z/\lambda}U(z)
\simeq E_{B,\text{flat}}-W+qF\lambda,\tag{6}$$

because the mean emission depth is $\lambda$.

The field follows from Poisson's equation with uniform donor density $N_D$, permittivity $\varepsilon$ and $n=N_D$:

$$U''=\frac{q^2N_D}{\varepsilon}\left(1-e^{-U/k_BT}\right).$$

Multiply by $U'$ and integrate from the bulk, where $U=U'=0$:

$$\frac{(U')^2}{2}=\frac{q^2N_D}{\varepsilon}\left[U-k_BT\left(1-e^{-U/k_BT}\right)\right].$$

At the surface $|U'|=qF$ and $U=W$, so

$$F=\sqrt{\frac{2N_D}{\varepsilon}\left[W-k_BT\left(1-e^{-W/k_BT}\right)\right]}.$$

Light reduces $W$ by $qV$ and therefore raises the binding energy by nearly $qV$. The small difference is the change in $qF\lambda$.

The flat-band line itself moves with temperature. At fixed separation between the core level and the conduction band, its binding energy rises on cooling by the decrease in $\xi$. The measured movement therefore has two parts: the change in the flat-band reference and the approach to it.

For p-type material with downward bending, electrons and holes exchange roles. The dark binding energy is then too high relative to flat band, and light lowers it.

## A metal-covered n-GaAs surface

Take $m=0.067\,m_e$, relative permittivity 12.9, $n=N_D=10^{16}\ \mathrm{cm^{-3}}$ and $\phi_B=0.80$ eV. A flux of $10^{13}$ photons $\mathrm{cm^{-2}\,s^{-1}}$ at 100 eV creates one electron-hole pair per 4.2 eV. With full collection,

$$J_{ph}=q(10^{13})\frac{100}{4.2}=3.8\times10^{-5}\ \mathrm{A/cm^2}.$$

At 300 K, $J_0=2.63\times10^{-8}\ \mathrm{A/cm^2}$ and $k_BT=25.85$ meV, so

$$qV=0.02585\ln\left(1+\frac{3.815\times10^{-5}}{2.63\times10^{-8}}\right)=0.188\ \mathrm{eV}.$$

The bending falls from 0.702 to 0.514 eV. Tunnelling and image-force lowering, omitted here, together reduce this photovoltage by roughly 10 to 30 meV, depending on how the transmission is treated. Room temperature is thus no guarantee of a negligible photovoltage: in this example $J_0=J_{ph}$ near 384 K.

At 80 K, $J_{TE}=8.6\times10^3\ \mathrm{A/cm^2}$ and $k_BT=6.89$ meV. Equation (5) gives

$$W=0.00689\ln\left(\frac{8.599\times10^3}{3.815\times10^{-5}}\right)\simeq0.133\ \mathrm{eV},$$

while the dark value is 0.788 eV. The photovoltage is 0.655 V. Time integration of equation (2), using fluxes from a Fermi-Dirac integral over wavevector, reaches this steady state; 99% of the voltage is established in 0.82 ms.

For $\lambda=0.5$ nm, a numerical solution of Poisson's equation places the illuminated core line 0.512 eV below its flat-band binding energy at 300 K and 0.132 eV below it at 80 K. The gap closes by about 0.38 eV. Meanwhile $\xi$ falls from 0.098 to 0.012 eV, raising the flat-band reference by 0.085 eV. The total rise in binding energy is therefore about 0.47 eV, at fixed $\phi_B$ and fixed core-to-band separation. The GaAs gap widens by about 0.08 eV over this temperature range, so in a real sample that separation may change by an amount of this order.

A tenfold increase in flux shifts the line by a further $k_BT\ln10$: 60 meV at 300 K but 16 meV at 80 K. Weak flux dependence at low temperature is therefore compatible with a large photovoltage.

The overlayer provides a better reference for the barrier. Its Fermi edge appears at binding energy $+qV$, so the separation between core line and edge is unchanged apart from the small field term. Using the earthed Fermi level instead gives an apparent barrier $\phi_B-qV$. At 80 K this is 0.145 eV rather than 0.80 eV.

## What each derivation assumes, and where both fail

The first derivation counts states. It needs the band dispersion and the transmission, but remains valid for a degenerate bulk if the electrons crossing the barrier still belong to the Boltzmann tail. The second needs a classical bulk gas. Both need an electron quasi-Fermi level that stays nearly flat up to the barrier top, since both fill the states there from the bulk Fermi level. The second derivation shows directly why the remaining bending loses its dependence on $\phi_B$. Raising the barrier by 0.08 eV at 80 K, with all else fixed, changes the illuminated bending by less than 0.001 meV; the photovoltage absorbs the increase.

Both derivations use a fixed surface barrier. With a finite density of $10^{14}$ surface states $\mathrm{eV^{-1}\,cm^{-2}}$, the change in depletion charge would move the surface Fermi level by about 2 meV. Both also omit tunnelling and the image force, which assist the return current and so leave more bending. Calculated separately at 80 K, tunnelling in the WKB approximation and classical image-force lowering raise $W$ by about 14 and 15 meV. For an isolated metal-covered surface they are the largest corrections evaluated here. They do not simply add: WKB tunnelling through the image-lowered barrier gives a joint increase of about 22 meV. WKB is crude here, because the electrons are light and the rounded barrier top is only about 8 nm wide at $k_BT$ below its maximum. Solving the one-dimensional wave equation for an abrupt contact to a free-electron metal, with $\psi$ and $\psi'/m$ continuous and the metal band bottom 6 to 12 eV below the barrier top, gives a joint increase of about 13 to 15 meV and a bending of about 0.147 eV. This value depends on the interface model: a band bottom at 3 eV gives about 18 meV, and matching $\psi'$ instead of $\psi'/m$ increases the reflection enough to turn the change into a decrease of 4 to 7 meV. Donor freeze-out with a 6 meV donor level lowers $W$ by 3 meV, and collection restricted to the depletion layer, with a 100 nm absorption length, raises it by 2 meV. The freeze-out figure is only indicative: at this doping $N_D^{1/3}a_B\approx0.22$, with $a_B\approx10$ nm the donor radius, close to the Mott value of about 0.25, so the donor states overlap. Further cooling strengthens tunnelling relative to thermal emission. It also makes the bulk degenerate if $n$ stays fixed, or reduces $n$ if the donors freeze out. Equation (5) at fixed $n$ should therefore not be extrapolated to absolute zero.

The material parameters are rough typical values for n-GaAs; the photon flux is a chosen value and varies widely between sources. The dark surface field, 0.047 MV/cm, is roughly a tenth of the breakdown field of GaAs. The assumption most exposed in a real sample is electrical isolation of the surface. If leakage to earth carries 90% of the photocurrent at 80 K, one tenth remains to be balanced by thermionic emission, and $W$ rises by $k_BT\ln10\simeq16$ meV. A direct connection between overlayer and earth removes the photovoltage and returns the bending to its dark value, a change of 0.655 eV. Further values are given in the numerical output below.

## Computed results

```
Inputs (rough typical n-GaAs values)
mass 0.067 m_e, permittivity 12.9, barrier 0.80 eV
donor density 1.0e+16 cm^-3
photon energy 100 eV, pair energy 4.2 eV
photon flux 1.0e+13 cm^-2 s^-1
escape depth 0.5 nm, absorption length 100 nm
Richardson constant 8.05 A cm^-2 K^-2
photocurrent density 3.815e-05 A/cm^2
T(K)  kT(meV)  xi(eV)  J0(A/cm2)  W0(eV)  qV(eV)  W(eV)
 400   34.47  0.1449   1.07e-04  0.6551  0.0105  0.6446
 300   25.85  0.0975   2.63e-08  0.7025  0.1882  0.5143
 200   17.23  0.0545   2.23e-15  0.7455  0.4061  0.3394
 150   12.93  0.0353   2.39e-22  0.7647  0.5120  0.2527
 100    8.62  0.0183   3.87e-36  0.7817  0.6150  0.1667
  80    6.89  0.0123   2.06e-46  0.7877  0.6551  0.1326
crossover temperature J0 = Jph: 384.2 K
J_TE at 300 K: 1.665e+04 A/cm^2
extra shift for 10x flux at 300 K: 59.5 meV
J_TE at 80 K: 8.599e+03 A/cm^2
extra shift for 10x flux at 80 K: 15.9 meV
slope dW/dT at 80 K: numerical 1.7005, formula 1.7005 meV/K
time to 99% of V at 80 K: 0.823 ms
core line minus flat band, 300 K dark: -0.7003 eV
core line minus flat band, 300 K lit: -0.5124 eV
core line minus flat band, 80 K dark: -0.7853 eV
core line minus flat band, 80 K lit: -0.1317 eV
depletion width at 80 K: dark 335, lit 137 nm
surface field at 80 K: dark 0.0468, lit 0.0188 MV/cm
1e9x flux, 80 K: constant-Jph W -10.27 meV
1e9x flux, 80 K: field-collected W 2.23 meV
Neglected effects: change of lit W at 80 K
  tunnelling (WKB): +14.227 meV
  image-force lowering: +14.889 meV
  degeneracy: +0.406 meV
  donor freeze-out: -2.901 meV
  partial collection: +1.986 meV
  diffusion limit: -0.383 meV
  barrier +0.08 eV: +0.000 meV
tunnelling energy E00: 2.00 meV
free-electron fraction with 6 meV donors, 80 K: 0.657
surface Fermi-level move, 1e14 states/(eV cm^2): 1.98 meV
recombination/photocurrent at 300 K: 5.0e-03
recombination/photocurrent at 80 K: 1.9e-20
series voltage drop, 0.5 mm wafer: 0.24 uV
photoemission/photocurrent, 0.05 electrons per photon: 2.1e-03
quadrature change, 40 to 80 nodes: 4.7e-14
```
